## Appendix: Grad's 13-moment closure and its characteristic speeds

### Premises and conventions

A monatomic gas of atomic mass $m$ without external force obeys the Boltzmann equation for $f(\mathbf x,\boldsymbol\xi,t)$. Repeated indices are summed, and $f$ decays fast enough in $\boldsymbol\xi$ for all moments used. Write $\langle\!\langle\psi\rangle\!\rangle=\int m\,\psi f\,d^3\xi$, and let $n$ be the number density, $\rho=mn$, $\rho u_i=\langle\!\langle\xi_i\rangle\!\rangle$, $\mathbf c=\boldsymbol\xi-\mathbf u$ and $R=k_B/m$. Further,

$$p_{ij}=\langle\!\langle c_ic_j\rangle\!\rangle=p\,\delta_{ij}+\sigma_{ij},\quad \sigma_{kk}=0,\quad p=\rho RT,\quad q_i=\tfrac12\langle\!\langle c^2c_i\rangle\!\rangle .$$

Thus $\sigma_{ij}$ counts as pressure, not as tension. Angle brackets on indices denote the symmetric trace-free part, $A_{\langle ij\rangle}=\tfrac12(A_{ij}+A_{ji})-\tfrac13\delta_{ij}A_{kk}$.

The atoms are Maxwell molecules: relative speed times differential cross-section is a function $B(\chi)$ of the deflection angle alone, integrable over the sphere.

### The distribution

Let $f=f_M(1+\varphi)$, where $f_M$ is the Maxwellian with the local $\rho,\mathbf u,T$, and

$$\varphi=a_0+a_2c^2+b_ic_i+A_{ij}c_ic_j+C_ic^2c_i,\qquad A_{ij}=A_{\langle ij\rangle}.$$

With $\Delta_{ijkl}=\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}$, the Maxwellian averages are

$$\overline{c_ic_j}=RT\delta_{ij},\quad \overline{c_ic_jc_kc_l}=(RT)^2\Delta_{ijkl},\quad \overline{c^2c_ic_jc_kc_l}=7(RT)^3\Delta_{ijkl}.$$

Contraction gives $\overline{c^2c_ic_j}=5(RT)^2\delta_{ij}$ and $\overline{c^4c_ic_j}=35(RT)^3\delta_{ij}$. The definitions now fix the coefficients:

- Density and temperature require $a_0+3RTa_2=0$ and $3a_0+15RTa_2=0$, hence $a_0=a_2=0$.
- Zero mean of $\mathbf c$ requires $b_i=-5RT\,C_i$.
- The stress gives $\sigma_{ij}=2\rho(RT)^2A_{ij}$, hence $A_{ij}=\sigma_{ij}/(2pRT)$.
- The heat flux gives $q_i=\tfrac12\rho[5(RT)^2b_i+35(RT)^3C_i]=5\rho(RT)^3C_i$, hence $C_i=q_i/[5p(RT)^2]$.

Therefore

$$f=f_M\left[1+\frac{\sigma_{ij}c_ic_j}{2pRT}-\frac{\mathbf q\cdot\mathbf c}{pRT}\left(1-\frac{c^2}{5RT}\right)\right].$$

### Closing the fluxes

Multiplying the Boltzmann equation by $m\psi$ and integrating gives

$$\partial_t\langle\!\langle\psi\rangle\!\rangle+\partial_k\langle\!\langle\xi_k\psi\rangle\!\rangle=P[\psi],$$

where $P[\psi]$ is the collisional production. The choices $\psi=1,\ \xi_i,\ \xi_i\xi_j,\ \tfrac12\xi^2\xi_i$ give $1+3+6+3=13$ equations. Inserting $\boldsymbol\xi=\mathbf u+\mathbf c$ in the two highest fluxes,

$$\langle\!\langle\xi_i\xi_j\xi_k\rangle\!\rangle=\rho u_iu_ju_k+u_ip_{jk}+u_jp_{ik}+u_kp_{ij}+m_{ijk},$$

$$\tfrac12\langle\!\langle\xi^2\xi_i\xi_k\rangle\!\rangle=\tfrac12u^2(\rho u_iu_k+p_{ik})+u_j(u_ip_{jk}+u_kp_{ij}+m_{ijk})+\tfrac32p\,u_iu_k+u_iq_k+u_kq_i+\tfrac12R_{ik}.$$

The unknown moments are $m_{ijk}=\langle\!\langle c_ic_jc_k\rangle\!\rangle$ and $R_{ik}=\langle\!\langle c^2c_ic_k\rangle\!\rangle$. The odd part of $\varphi$ gives the first, with the factor $\rho[(RT)^2b_l+7(RT)^3C_l]=2\rho(RT)^3C_l=\tfrac25q_l$. The even part gives the second:

$$m_{ijk}=\tfrac25(q_i\delta_{jk}+q_j\delta_{ik}+q_k\delta_{ij}),\qquad R_{ik}=5pRT\,\delta_{ik}+7RT\,\sigma_{ik}.$$

### Collisional production

Symmetry between the partners and reversibility of collisions give

$$P[\psi]=\frac m2\iiint ff_1\,(\psi'+\psi_1'-\psi-\psi_1)\,B\,d\Omega\,d^3c\,d^3c_1 .$$

Let $\mathbf G=(\mathbf c+\mathbf c_1)/2$ and $\mathbf g=\mathbf c-\mathbf c_1$. A collision keeps $\mathbf G$ and $|\mathbf g|$ and turns $\mathbf g$ by $\chi$. Averaging over the azimuth gives

$$\overline{g_i'g_j'}-g_ig_j=-\tfrac32\sin^2\!\chi\;g_{\langle i}g_{j\rangle}.$$

The pair sums are

$$c_ic_j+c_{1i}c_{1j}=2G_iG_j+\tfrac12g_ig_j,\qquad c^2c_i+c_1^2c_{1i}=2G_i(G^2+\tfrac14g^2)+G_jg_jg_i .$$

Since $\int c_if\,d^3c=0$, the double integrals needed are

$$\iint ff_1\,g_{\langle i}g_{j\rangle}=\frac{2n}{m}\sigma_{ij},\qquad \iint ff_1\,G_jg_{\langle i}g_{j\rangle}=\frac{n}{m}\left(2-\tfrac23\right)q_i=\frac{4n}{3m}q_i .$$

In the second, the 2 comes from $G_jg_jg_i=\tfrac12(c^2-c_1^2)(c_i-c_{1i})$ and the $\tfrac23$ from $\tfrac13g^2G_i$. With $\Lambda=\int B\sin^2\!\chi\,d\Omega$ and $1/\tau=\tfrac34n\Lambda$,

$$P[c_ic_j]=-\tfrac34n\Lambda\,\sigma_{ij}=-\frac{\sigma_{ij}}{\tau},\qquad P[\tfrac12c^2c_i]=-\tfrac12n\Lambda\,q_i=-\frac{2q_i}{3\tau}.$$

Conservation of mass, momentum and energy then yields $P[\xi_i\xi_j]=-\sigma_{ij}/\tau$ and $P[\tfrac12\xi^2\xi_i]=-2q_i/(3\tau)-u_j\sigma_{ij}/\tau$. The 13 equations are closed.

### Linear equations near rest

Keep first-order departures from a uniform gas at rest with $\rho_0,T_0,p_0$; from here on $\tau$ has its equilibrium value. The conservation laws become

$$\partial_t\rho+\rho_0\partial_ku_k=0,\quad \rho_0\partial_tu_i+\partial_ip+\partial_k\sigma_{ik}=0,\quad \tfrac32\partial_tp+\tfrac52p_0\partial_ku_k+\partial_kq_k=0 .$$

The trace-free part of the second-moment equation is

$$\partial_t\sigma_{ij}+2p_0\,\partial_{\langle i}u_{j\rangle}+\tfrac45\,\partial_{\langle i}q_{j\rangle}=-\frac{\sigma_{ij}}{\tau}.$$

The linear part of $\tfrac12\langle\!\langle\xi^2\xi_i\rangle\!\rangle$ is $q_i+\tfrac52p_0u_i$, so that

$$\partial_tq_i+\tfrac52p_0\partial_tu_i+\tfrac52\partial_i(pRT)+\tfrac72RT_0\,\partial_k\sigma_{ik}=-\frac{2q_i}{3\tau}.$$

Eliminating $\partial_tu_i$ with the momentum equation leaves

$$\partial_tq_i+\tfrac52p_0R\,\partial_iT+RT_0\,\partial_k\sigma_{ik}=-\frac{2q_i}{3\tau}.$$

**First Maxwellian iteration.** Insert the zeroth iterate $\sigma_{ij}=q_i=0$ on the left sides and solve for the right sides:

$$\sigma_{ij}=-2\mu\,\partial_{\langle i}u_{j\rangle},\quad q_i=-\kappa\,\partial_iT,\qquad \mu=p_0\tau,\quad \kappa=\tfrac{15}{4}R\mu .$$

These are the linear Navier–Stokes and Fourier laws.

### Characteristic speeds

Let the fields depend on $x$ and $t$, and set $a=\sqrt{RT_0}$. The longitudinal variables are

$$U=\left(\frac{\delta\rho}{\rho_0},\ \frac{u_x}{a},\ \frac{\delta T}{T_0},\ \frac{\sigma_{xx}}{p_0},\ \frac{q_x}{p_0a}\right).$$

Using $\delta p/p_0=\delta\rho/\rho_0+\delta T/T_0$ and $\partial_{\langle x}u_{x\rangle}=\tfrac23\partial_xu_x$, one finds

$$\partial_tU+a\mathsf A\,\partial_xU=-\frac1\tau\,\mathrm{diag}(0,0,0,1,\tfrac23)\,U,\qquad
\mathsf A=\begin{pmatrix}0&1&0&0&0\\1&0&1&1&0\\0&\frac23&0&0&\frac23\\0&\frac43&0&0&\frac8{15}\\0&0&\frac52&1&0\end{pmatrix}.$$

Let $U$ be continuous while its first derivatives jump across a plane moving at speed $V$. Continuity along the plane gives $[\partial_tU]=-V[\partial_xU]$, and the right side does not jump. Hence $(a\mathsf A-V)[\partial_xU]=0$, so $V=\lambda a$ with $\lambda$ an eigenvalue of $\mathsf A$.

For $\lambda\neq0$, eliminate the first, third and fourth components. The second and fifth, $w$ and $h$, obey

$$\lambda^2w=3w+\tfrac65h,\qquad \lambda^2h=3w+\tfrac{11}5h .$$

The determinant condition, together with the root $\lambda=0$, gives

$$\det(\lambda-\mathsf A)=\lambda\left(\lambda^4-\tfrac{26}5\lambda^2+3\right),\qquad V_\pm^2=\frac{13\pm\sqrt{94}}5\,RT_0 .$$

Setting $\sigma_{xx}=q_x=0$ in the three conservation laws gives instead the adiabatic speed $c_0=\sqrt{5RT_0/3}$. The ratios are $V_+/c_0=$ 1.65 and $V_-/c_0=$ 0.630.

For the transverse set $(u_y/a,\ \sigma_{xy}/p_0,\ q_y/(p_0a))$, $\partial_{\langle x}u_{y\rangle}=\tfrac12\partial_xu_y$ gives

$$\mathsf A_\perp=\begin{pmatrix}0&1&0\\1&0&\frac25\\0&1&0\end{pmatrix},\qquad \det(\lambda-\mathsf A_\perp)=\lambda\left(\lambda^2-\tfrac75\right),\qquad V_\perp^2=\tfrac75RT_0 .$$

The $z$ direction gives the same set. The remaining variables $\sigma_{yz}$ and $\sigma_{yy}-\sigma_{zz}$ have no $x$-derivatives in their equations and so have speed zero. This accounts for $5+3+3+2=13$ variables.

### Waves of given frequency

For $U\propto e^{i(kx-\omega t)}$ with real $\omega>0$, put $\alpha=1+i/(\omega\tau)$, $\beta=1+2i/(3\omega\tau)$ and $Z=(ak/\omega)^2$. The same elimination gives

$$EZ^2-SZ+\beta=0,\quad E=\frac53+\frac4{3\alpha},\quad D=\frac53+\frac8{15\alpha},\quad S=E\beta+D .$$

The root of smaller modulus is

$$Z=\frac{2\beta}{S\left[1+\sqrt{1-4E\beta/S^2}\,\right]},$$

because the principal square root has a non-negative real part and the other root has the opposite sign before it. For $\omega\tau\to0$, $\alpha$ and $\beta$ diverge and $Z\to1/E\to\tfrac35$, which is the speed $c_0$. For $\omega\tau\to\infty$, $\alpha,\beta\to1$ and $Z\to5/(13+\sqrt{94})$, which is the speed $V_+$.

### Illustration: ultrasound in copper vapour

Take a model vapour of single copper atoms, $m=$ 63.546 amu, treated as Maxwell molecules at 100 Pa and 2000 K, with an assumed viscosity $\mu=$ 6 × 10⁻⁵ Pa s. Then $a=$ 512 m/s and $\tau=\mu/p_0=$ 0.600 µs. The speeds in this model are:

| Speed | Value (m/s) |
|---|---|
| $c_0$ | 660 |
| $V_+$ | 1090 |
| $V_-$ | 416 |
| $V_\perp$ | 605 |

At 1 MHz, $\omega\tau=$ 3.77. The smaller root gives $ak/\omega=$ 0.475 $+\,i\,$ 0.0410, where the positive imaginary part means decay along $+x$. The phase speed $\omega/\mathrm{Re}\,k$ is 1080 m/s, the wavelength is 1.08 mm, and the amplitude falls by a factor $e$ over 1.99 mm. This phase speed is 1.63 times $c_0$ and lies 1.1 percent below $V_+$.